# Why vacancy density saturates at a biased blocking electrode: a numerical check

```python
"""
Result under test: positive vacancies that share a finite set of host sites, at
most one per site, have the equilibrium occupancy
    theta = 1 / (1 + (1 - theta0)/theta0 * exp(u)),   u = z e phi / kT,
so their density at a negative blocking electrode saturates, while the stored
charge per area, at drops well past half filling, grows only about as the square
root of the potential drop:
    D(0)^2 = 2 eps N kT [ln(1 - theta0 + theta0 exp(w)) - theta0 w].
Symbols: N host-site density, theta0 bulk occupancy (balanced by fixed negative
charge), z vacancy charge number, w = z e V / kT with V the drop across the layer.
Reduced units: length = sqrt(eps kT / (z^2 e^2 N)), displacement = z e N length,
free energy per area = N kT length.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

# Chosen or rough model inputs, in SI units unless the name says otherwise
z = 2
temperature = 550.0
eps_r = 20.0
site_density = 1e26
theta0 = 0.01
film = 20e-9
oxygen_density = 5.5e28      # rough, HfO2 oxygen sublattice
breakdown = 4e8              # rough, V/m
host_binding_eV = 0.8        # chosen: host site below ordinary oxygen site
hop_barrier_eV = 0.7         # rough
hop_length = 0.26e-9         # rough
attempt_rate = 1e13          # rough, 1/s
tunnel_barrier_eV = 2.0      # rough
tunnel_mass = 0.15           # rough, in free-electron masses

e = const.e
eps = eps_r * const.epsilon_0
kT = const.k * temperature
kT_eV = kT / e
length = np.sqrt(eps * kT / (z**2 * e**2 * site_density))
charge_unit = z * e * site_density * length
debye = length / np.sqrt(theta0 * (1 - theta0))


def reduced_drop(volts):
    return z * volts / kT_eV


def fermi_occupancy(u, bulk=theta0):
    return 1 / (1 + (1 - bulk) / bulk * np.exp(u))


def lattice_charge(w, bulk=theta0):
    return np.sqrt(2 * (np.log(1 - bulk + bulk * np.exp(w)) - bulk * w))


def ideal_charge(w):
    return np.sqrt(2 * theta0 * (np.exp(w) - 1 - w))


# Test A: exact canonical counting for two groups of sites, wall group lower by w
wall_sites, bulk_sites, vacancies = 2000, 20000, 3000


def log_binomial(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


k = np.arange(wall_sites + 1)
for w in (2.0, 6.0, 12.0):
    log_weight = (log_binomial(wall_sites, k)
                  + log_binomial(bulk_sites, vacancies - k) + w * k)
    prob = np.exp(log_weight - log_weight.max())
    prob /= prob.sum()
    filled = np.sum(prob * k)
    empty = np.sum(prob * (wall_sites - k))
    in_bulk = vacancies - filled
    log_odds_gap = np.log(filled / empty) - np.log(in_bulk / (bulk_sites - in_bulk))
    # finite lattices differ from the limit by about one over the vacancy number
    assert abs(log_odds_gap - w) < 5e-3, (w, log_odds_gap)

# Discrete free energy: occupancies in cells, displacement on faces by Gauss's law
cells = 400
faces = film / length * np.sinh(4 * np.linspace(0, 1, cells + 1)) / np.sinh(4)
width = np.diff(faces)
centres = 0.5 * (faces[1:] + faces[:-1])
face_weight = np.zeros(cells + 1)
face_weight[:-1] += width / 2
face_weight[1:] += width / 2
gauss = np.zeros((cells + 1, cells + 1))
gauss[:, :cells] = np.tril(np.ones((cells + 1, cells)), -1) * width
gauss[:, cells] = 1.0
field_hessian = gauss.T @ (face_weight[:, None] * gauss)


def minimise(w, start=theta0, exclusion=True):
    """Damped Newton descent of the free energy at fixed electrode potential.
    exclusion=False drops the entropy of the empty sites (ideal gas)."""
    mu = np.log(theta0 / (1 - theta0)) if exclusion else np.log(theta0)
    v = np.append(np.full(cells, start), 0.0)

    def energy(v):
        t = v[:-1]
        d = gauss @ v - theta0 * faces
        mixing = t * np.log(t)
        mixing = mixing + ((1 - t) * np.log(1 - t) if exclusion else -t)
        return (0.5 * np.sum(face_weight * d**2)
                + np.sum(width * (mixing - mu * t)) + w * v[-1])

    for _ in range(400):
        t = v[:-1]
        d = gauss @ v - theta0 * faces
        slope = np.log(t) - (np.log(1 - t) if exclusion else 0.0)
        curve = 1 / t + (1 / (1 - t) if exclusion else 0.0)
        grad = gauss.T @ (face_weight * d)
        grad += np.append(width * (slope - mu), w)
        hess = field_hessian + np.diag(np.append(width * curve, 0.0))
        step = -np.linalg.solve(hess, grad)
        decrement = -grad @ step
        if decrement < 1e-18:
            break
        worst = np.max(-step[:-1] / t)
        if exclusion:
            worst = max(worst, np.max(step[:-1] / (1 - t)))
        size = 1 / max(1.0, worst / 0.9)
        now = energy(v)
        slack = 1e-12 * (1 + abs(now))   # rounding of the energy sum
        while energy(v + size * step) > now - 1e-4 * size * decrement + slack:
            size *= 0.5
            assert size > 1e-12, "line search failed"
        v = v + size * step
    else:
        raise AssertionError("minimisation did not converge")
    d = gauss @ v - theta0 * faces
    # potential from integrating the field back from the grounded electrode
    u = np.cumsum((face_weight * d)[::-1])[::-1][1:]
    return v[:-1], u, -v[-1]


# Test B: minimiser against occupancy law and closed-form charge
drops = [0.05, 0.10, 0.15, 0.20, 0.25, 0.30]
solutions = {}
worst_theta = worst_charge = 0.0
for volts in drops:
    w = reduced_drop(volts)
    theta, u, stored = minimise(w)
    solutions[volts] = (theta, u, stored)
    worst_theta = max(worst_theta, np.max(abs(theta - fermi_occupancy(u))))
    worst_charge = max(worst_charge, abs(stored / lattice_charge(w) - 1))
assert worst_theta < 1e-6, worst_theta
assert worst_charge < 2e-3, worst_charge     # mesh and finite-film error

# Test C: a different starting point reaches the same minimum
other_theta, _, other_stored = minimise(reduced_drop(0.30), start=0.3)
assert np.max(abs(other_theta - solutions[0.30][0])) < 1e-6
assert abs(other_stored - solutions[0.30][2]) < 1e-6

# Test D: square-root law, from the minimised charges alone
sqrt_slope = ((solutions[0.30][2]**2 - solutions[0.25][2]**2)
              / (reduced_drop(0.30) - reduced_drop(0.25)))
assert abs(sqrt_slope / (2 * (1 - theta0)) - 1) < 0.01, sqrt_slope

# Test E: removing only the empty-site entropy restores unbounded accumulation
ideal_theta, ideal_u, ideal_stored = minimise(reduced_drop(0.20), exclusion=False)
assert np.max(abs(ideal_theta / (theta0 * np.exp(-ideal_u)) - 1)) < 1e-5
assert abs(ideal_stored / ideal_charge(reduced_drop(0.20)) - 1) < 0.01
assert ideal_theta[0] > 10 and solutions[0.20][0][0] < 1


def half_filled_depth(volts):
    theta = solutions[volts][0]
    return np.interp(-0.5, -theta, centres) * length


# Worked numbers at the largest drop, and sizes of neglected effects
V = 0.30
w = reduced_drop(V)
stored = charge_unit * lattice_charge(w)
field = stored / eps
half_drop = kT_eV / z * np.log((1 - theta0) / theta0)
break_drop = brentq(lambda x: charge_unit * lattice_charge(reduced_drop(x)) / eps
                    - breakdown, 0.1, 2.0)
bulk_density = theta0 * site_density
all_bulk = bulk_density / oxygen_density
all_half_w = np.log((1 - all_bulk) / all_bulk)
all_field = (np.sqrt(oxygen_density * kT / eps)
             * lattice_charge(all_half_w, all_bulk))
spill = (oxygen_density / site_density
         / (1 + (1 - theta0) / theta0 * np.exp(host_binding_eV / kT_eV - w)))
needed = stored / (z * e)
spacing = site_density ** (-1 / 3)
pair_kT = z**2 * e**2 / (4 * np.pi * eps * spacing) / kT
image_kT = z**2 * e**2 / (16 * np.pi * eps * spacing / 2) / kT
depth = half_filled_depth(V)
kappa = np.sqrt(2 * tunnel_mass * const.m_e * tunnel_barrier_eV * e) / const.hbar
capture_time = np.exp(2 * kappa * depth) / attempt_rate


def filling_time(T):
    """Slow-side estimate of the time to carry the layer's vacancies across the film.
    The flux is taken as trap-limited diffusivity * bulk density / film thickness.
    The neutral bulk has no concentration gradient, so vacancies cross it by drift,
    which at 0.30 V brings 90% of the charge about seven to ten times sooner."""
    thermal = const.k * T / e
    free_ratio = oxygen_density / site_density * np.exp(-host_binding_eV / thermal)
    hop = hop_length**2 * attempt_rate / 6 * np.exp(-hop_barrier_eV / thermal)
    diffusivity = hop * free_ratio / (1 + free_ratio)
    return needed * film / (diffusivity * bulk_density)


assert field < breakdown < all_field
assert film > 5 * debye

print(f"temperature {temperature:.0f} K, kT = {kT_eV:.4f} eV, charge number {z}")
print(f"relative permittivity {eps_r:.0f}, film {film*1e9:.0f} nm")
print(f"host sites N = {site_density*1e-6:.1e} cm^-3, theta0 = {theta0}")
print(f"bulk vacancy density = {bulk_density*1e-6:.1e} cm^-3")
print(f"reduced length unit = {length*1e9:.3f} nm, Debye length = {debye*1e9:.2f} nm")
print(f"drop for half filling = {half_drop:.4f} V")
print("lattice gas: drop V | w | wall theta | density cm^-3 | uC/cm2 | MV/cm")
for volts in drops:
    x = reduced_drop(volts)
    q = charge_unit * lattice_charge(x)
    wall = fermi_occupancy(-x)
    print(f"  {volts:.2f} | {x:.2f} | {wall:.5f} | {wall*site_density*1e-6:.3e}"
          f" | {q*100:.3f} | {q/eps/1e8:.3f}")
print("Boltzmann: drop V | theta0 exp(w) | density cm^-3 | uC/cm2 | MV/cm")
for volts in drops:
    x = reduced_drop(volts)
    q = charge_unit * ideal_charge(x)
    wall = theta0 * np.exp(x)
    print(f"  {volts:.2f} | {wall:.4g} | {wall*site_density*1e-6:.3e}"
          f" | {q*100:.4g} | {q/eps/1e8:.4g}")
for volts in (0.15, 0.20, 0.30):
    print(f"depth where theta = 1/2 at {volts:.2f} V = "
          f"{half_filled_depth(volts)*1e9:.3f} nm")
print(f"largest occupancy error, minimiser vs law = {worst_theta:.1e}")
print(f"largest relative charge error = {worst_charge:.1e}")
print(f"slope of reduced charge^2 vs w: minimiser {sqrt_slope:.4f},"
      f" law {2*(1-theta0):.4f}")
print(f"ideal-gas minimiser at 0.20 V, first-cell theta = {ideal_theta[0]:.1f}")
print(f"Neglected effects, at {V:.2f} V unless stated:")
print(f"breakdown field (rough input) = {breakdown/1e8:.1f} MV/cm")
print(f"layer drop that reaches breakdown = {break_drop:.3f} V")
print(f"oxygen-site density (rough input) = {oxygen_density*1e-6:.1e} cm^-3")
print(f"field to half fill all oxygen sites = {all_field/1e8:.1f} MV/cm")
print(f"host binding (chosen) = {host_binding_eV:.2f} eV")
print(f"wall spill-over to ordinary sites / N = {spill:.3f}")
print(f"vacancies needed by layer = {needed*1e-4:.2e} cm^-2")
print(f"vacancies in neutral film = {bulk_density*film*1e-4:.2e} cm^-2")
print(f"host-site spacing if evenly spread = {spacing*1e9:.2f} nm")
print(f"pair repulsion at that spacing = {pair_kT:.2f} kT")
print(f"image attraction at half that spacing = {image_kT:.2f} kT")
print(f"tunnel barrier {tunnel_barrier_eV:.1f} eV, mass {tunnel_mass} m_e (rough)")
print(f"electron tunnelling time to half-filled depth = {capture_time:.1e} s")
print(f"hop: {hop_barrier_eV:.1f} eV, {hop_length*1e9:.2f} nm,"
      f" {attempt_rate:.0e} 1/s (rough)")
print(f"slow-side filling time at {temperature:.0f} K = {filling_time(temperature):.1e} s")
print(f"slow-side filling time at 400 K = {filling_time(400.0):.1e} s")
print("done: every assertion held")
```

Running it gives:

```
temperature 550 K, kT = 0.0474 eV, charge number 2
relative permittivity 20, film 20 nm
host sites N = 1.0e+20 cm^-3, theta0 = 0.01
bulk vacancy density = 1.0e+18 cm^-3
reduced length unit = 0.362 nm, Debye length = 3.64 nm
drop for half filling = 0.1089 V
lattice gas: drop V | w | wall theta | density cm^-3 | uC/cm2 | MV/cm
  0.05 | 2.11 | 0.07690 | 7.690e+18 | 0.363 | 0.205
  0.10 | 4.22 | 0.40726 | 4.073e+19 | 1.125 | 0.635
  0.15 | 6.33 | 0.85000 | 8.500e+19 | 2.215 | 1.251
  0.20 | 8.44 | 0.97905 | 9.791e+19 | 3.185 | 1.798
  0.25 | 10.55 | 0.99741 | 9.974e+19 | 3.964 | 2.238
  0.30 | 12.66 | 0.99969 | 9.997e+19 | 4.618 | 2.608
Boltzmann: drop V | theta0 exp(w) | density cm^-3 | uC/cm2 | MV/cm
  0.05 | 0.08248 | 8.248e+18 | 0.3717 | 0.2099
  0.10 | 0.6802 | 6.802e+19 | 1.3 | 0.7339
  0.15 | 5.61 | 5.610e+20 | 3.859 | 2.179
  0.20 | 46.27 | 4.627e+21 | 11.14 | 6.293
  0.25 | 381.6 | 3.816e+22 | 32.03 | 18.09
  0.30 | 3147 | 3.147e+23 | 92 | 51.95
depth where theta = 1/2 at 0.15 V = 0.423 nm
depth where theta = 1/2 at 0.20 V = 0.752 nm
depth where theta = 1/2 at 0.30 V = 1.206 nm
largest occupancy error, minimiser vs law = 2.5e-10
largest relative charge error = 1.4e-05
slope of reduced charge^2 vs w: minimiser 1.9778, law 1.9800
ideal-gas minimiser at 0.20 V, first-cell theta = 42.0
Neglected effects, at 0.30 V unless stated:
breakdown field (rough input) = 4.0 MV/cm
layer drop that reaches breakdown = 0.557 V
oxygen-site density (rough input) = 5.5e+22 cm^-3
field to half fill all oxygen sites = 18.1 MV/cm
host binding (chosen) = 0.80 eV
wall spill-over to ordinary sites / N = 0.082
vacancies needed by layer = 1.44e+13 cm^-2
vacancies in neutral film = 2.00e+12 cm^-2
host-site spacing if evenly spread = 2.15 nm
pair repulsion at that spacing = 2.82 kT
image attraction at half that spacing = 1.41 kT
tunnel barrier 2.0 eV, mass 0.15 m_e (rough)
electron tunnelling time to half-filled depth = 8.7e-11 s
hop: 0.7 eV, 0.26 nm, 1e+13 1/s (rough)
slow-side filling time at 550 K = 2.6e+03 s
slow-side filling time at 400 K = 3.7e+08 s
done: every assertion held
```
